\section*{Elastic waves along [112]: limits and scaling}

\textbf{Start.} A homogeneous, linear elastic crystal without body forces obeys $\rho\ddot u_i=C_{ijkl}\partial_j\partial_l u_k$. Insert $u_i=U_i e^{i(k\,\mathbf n\cdot\mathbf x-\omega t)}$ with $|\mathbf n|=1$ and $v=\omega/k$:
\begin{equation}
(G_{ik}-\rho v^2\delta_{ik})U_k=0,\qquad G_{ik}=C_{ijkl}n_jn_l .
\end{equation}
$G$ is real and symmetric, and strong ellipticity ($a_iG_{ik}a_k>0$ for every real $\mathbf a\neq0$) makes it positive definite. Hence there are three real speeds, and the polarisations can be chosen mutually orthogonal.

\textbf{Predict:} how does $v$ depend on $k$?

No length can be built from $\rho$ and $C_{ijkl}$, so $v$ is independent of $k$. Multiplying all moduli by $\lambda$ multiplies $v$ by $\lambda^{1/2}$; multiplying $\rho$ by $\lambda$ gives $\lambda^{-1/2}$.

\textbf{Cubic crystal.} Let $B=C_{12}+C_{44}>0$, $d=C_{11}-C_{12}-2C_{44}$, $x=d/B$ and $s=C_{44}/B$. Without summation over $i$,
\begin{equation}
G_{ik}/B=s\,\delta_{ik}+n_in_k+x\,n_i^2\delta_{ik}.
\end{equation}
Its trace gives $\rho(v_1^2+v_2^2+v_3^2)=C_{11}+2C_{44}$ for every $\mathbf n$.

\textbf{Predict:} which polarisation along [112] is purely transverse?

It is $[1\bar10]$, with $\mu_T=x/6$ in $\rho v_i^2=B(s+\mu_i)$. In the basis $[112]/\sqrt6$, $[11\bar1]/\sqrt3$, the other two $\mu_i$ are eigenvalues of
\begin{equation}
\begin{pmatrix}1+x/2&-\sqrt2\,x/6\\-\sqrt2\,x/6&x/3\end{pmatrix},
\end{equation}
\begin{equation}
\mu_\pm=\tfrac12\left(1+\tfrac56x\pm r\right),\quad r=\sqrt{1+\tfrac x3+\tfrac{x^2}4}.
\end{equation}

\textbf{Small $|x|$.} Since $r=1+x/6+x^2/9+\dots$,
\begin{equation}
\mu_+=1+\tfrac x2+\tfrac{x^2}{18}+\dots,\quad \mu_-=\tfrac x3-\tfrac{x^2}{18}+\dots
\end{equation}

\textbf{Large $|x|$.} Let $B\to0^+$ at fixed $C_{44}$ and $d$, keeping strong ellipticity. Then $r=|x/2+1/3|+O(1/|x|)$, and for either sign of $x$ the pair tends to
\begin{equation}
\tfrac23x+\tfrac23,\qquad \tfrac16x+\tfrac13 .
\end{equation}
The leading forms of $r$, namely $1$ and $|x|/2$, cross at $|x|=2$.

\textbf{Varying $s$ at fixed $x$, $B$, $\rho$.} For large $s$,
\begin{equation}
v_i=\sqrt{C_{44}/\rho}\,\left(1+\frac{\mu_i}{2s}+\dots\right).
\end{equation}
For $x>0$ all $\mu_i>0$, and small $s$ gives
\begin{equation}
v_i=\sqrt{B\mu_i/\rho}\,\left(1+\frac{s}{2\mu_i}+\dots\right),
\end{equation}
with the crossover at $s=\mu_i$.

\textbf{Predict:} can $s$ vanish when $x<0$?

No. The [110] wave polarised along $[1\bar10]$ has $\rho v^2=(C_{11}-C_{12})/2=B(s+x/2)$, so $s>|x|/2$. At that edge the $\mu_-$ modulus along [112] is still $B(|x|/6-x^2/18+\dots)$ for small $|x|$.

\textbf{Copper.} Room-temperature values listed by D. N. Blaschke are $C_{11}=$ 168.3 GPa, $C_{12}=$ 121.2 GPa and $C_{44}=$ 75.7 GPa. They satisfy $C_{44}>0$, $C_{11}>C_{12}$ and $C_{11}+2C_{12}>0$, so the strain energy is positive and strong ellipticity holds. Here $x<0$, with $|x|=$ 0.530 and $s=$ 0.384: copper lies below the crossover $|x|=2$. Speeds use an assumed density of 9000 kg/m$^3$ and belong to that model.

\begin{center}
\begin{tabular}{lccc}
Mode & $\rho v^2$ (GPa) & to order $x^2$ (GPa) & $v$ (km/s)\\
$\mu_+$ & 223.8 & 223.5 & 4.99\\
$\mu_T$ & 58.32 & 58.32 & 2.55\\
$\mu_-$ & 37.63 & 37.86 & 2.04
\end{tabular}
\end{center}

The moduli sum to 319.7 GPa, as the trace requires. Since $s<\mu_+$, the $\mu_+$ term outweighs $C_{44}$ in the fastest mode. Its polarisation is tilted from [112] towards [111] by $\theta$, where
\begin{equation}
\tan2\theta=-\frac{\sqrt2\,x/3}{1+x/6},
\end{equation}
which gives 7.66 degrees.